# The spin-1/2 dimer: from two levels to a lattice of dimers

**Lecturer:** Take two spins 1/2, written as dimensionless operators $\mathbf s_1$ and $\mathbf s_2$, in a field $B$ along $z$:

$$H=-2J\,\mathbf s_1\cdot\mathbf s_2+g\mu_B B\,S_z,\qquad S_z=s_{1z}+s_{2z}.$$

Here $g$ and $\mu_B$ are positive, both spins have the same isotropic $g$, and negative $J$ is antiferromagnetic. The moment of the dimer along the field is $M=-g\mu_B\langle S_z\rangle$. Its susceptibility is $\chi_0=\mu_0\,\partial M/\partial B$ at $B\to0$, which has the unit of a volume. I abbreviate $b=g\mu_B B$, an energy, and $C=\mu_0 g^2\mu_B^2$.

## Problem 1. The levels

**Lecturer:** Find the four energies and the singlet-triplet gap.

### Solution

**Student:** There are four product states, so I would diagonalise a 4 × 4 matrix.

**Lecturer:** The total spin $\mathbf S=\mathbf s_1+\mathbf s_2$ does it for you. Squaring it gives

$$\mathbf s_1\cdot\mathbf s_2=\tfrac12\left[S(S+1)-\tfrac34-\tfrac34\right].$$

This is $-3/4$ for the singlet, $S=0$, and $+1/4$ for the triplet, $S=1$.

**Student:** That is the case without a field. Why should the same states survive when $B$ is switched on?

**Lecturer:** Because $S_z$ commutes with $\mathbf s_1\cdot\mathbf s_2$. The common eigenstates are labelled by $S$ and $m_S$, and the field adds $b\,m_S$:

$$E_S=\tfrac32J,\qquad E_T(m_S)=-\tfrac12J+b\,m_S,\quad m_S=-1,0,1.$$

**Student:** Then at $B=0$ the gap is

$$D=E_T-E_S=-2J.$$

So the factor 2 in the Hamiltonian makes the gap $2|J|$, not $|J|$.

**Lecturer:** Yes, for $J<0$. With the exchange written as $+J_{\rm alt}\,\mathbf s_1\cdot\mathbf s_2$ instead, the gap would be $J_{\rm alt}$. I will quote results in terms of $D$, which does not depend on that choice.

## Problem 2. The Bleaney-Bowers formula

**Lecturer:** The dimer is in thermal equilibrium at temperature $T$. Find $M$ in any field, then $\chi_0$.

### Solution

**Student:** I measure energies from the $m_S=0$ triplet state. With $x=D/kT$ and $y=b/kT$ the partition function is

$$Z=e^{x}+1+2\cosh y.$$

**Lecturer:** Now use $M=kT\,\partial\ln Z/\partial B$. Since $\partial y/\partial B=g\mu_B/kT$,

$$M=g\mu_B\,\frac{\partial\ln Z}{\partial y}=g\mu_B\,\frac{2\sinh y}{e^{x}+1+2\cosh y}.$$

For small $y$ the numerator becomes $2y$ and the denominator $3+e^{x}$. Hence

$$\boxed{\chi_0=\frac{2\mu_0g^2\mu_B^2}{kT}\,\frac{1}{3+e^{D/kT}}=\frac{2\mu_0g^2\mu_B^2}{kT}\,\frac{1}{3+e^{-2J/kT}}}$$

**Student:** I object. A field can also polarise a nonmagnetic ground state by mixing excited states into it. Where is that term?

**Lecturer:** It would need a matrix element of $S_z$ between the singlet and a triplet state. But $S_z$ acting on the singlet gives zero, so the matrix element vanishes. The energies of Problem 1 are accordingly linear in $B$, with no quadratic part.

**Student:** Then I should get the same answer from the triplet alone. A spin 1 has the Curie susceptibility $C\,S(S+1)/3kT=2C/3kT$. The probability of being in the triplet at zero field is $3/(3+e^x)$.

**Lecturer:** Multiply them.

**Student:** The threes cancel and I recover the boxed formula. At high temperature, $x\to0$, it becomes $C/2kT$. Two free spins 1/2 give $2\times C\cdot\tfrac34/3kT$, which is also $C/2kT$.

**Lecturer:** And for $D>0$ and $kT\ll D$ it becomes $(2C/kT)\,e^{-D/kT}$, because $e^{x}$ then dominates the 3. The susceptibility vanishes at both ends of the temperature axis, so it has a maximum between them.

## Problem 3. The maximum

**Lecturer:** For $D>0$, find the temperature and the height of the maximum.

### Solution

**Student:** The thermal energy has to match the gap, so I say $kT=D$.

**Lecturer:** Test that guess. Write the susceptibility as $\chi_0=2C/q$, with

$$q(T)=kT\left(3+e^{D/kT}\right),\qquad \frac{dq}{d(kT)}=3+(1-x)\,e^{x}.$$

At $kT=D$, that is $x=1$, the derivative is 3.

**Student:** So $q$ is still rising with temperature there, and $\chi_0$ is already falling. The maximum lies below $kT=D$.

**Lecturer:** It lies where the derivative vanishes:

$$(x-1)\,e^{x}=3.$$

**Student:** A transcendental equation could have several roots.

**Lecturer:** The left side has the derivative $x\,e^x$, which is positive for $x>0$. It climbs from $-1$ at $x=0$ without bound, so it meets 3 once. Call this root $x_*$. Dividing the equation by $e$ gives $(x-1)e^{x-1}=3/e$, and therefore

$$x_*=1+W(3/e),$$

where $W$ is the principal branch of the Lambert function, defined by $W e^{W}=3/e$ for this argument.

**Student:** Numerically $x_*=$ 1.6035, so

$$kT_{\max}=\frac{D}{x_*}.$$

That is $kT_{\max}=$ 0.6236 $D$.

**Lecturer:** Check that it is a maximum. Below $T_{\max}$ we have $x>x_*$ and $q$ falls with temperature; above $T_{\max}$ it rises. So $q$ has its minimum there, and $\chi_0$ its maximum. For the height, the root condition says $3+e^{x_*}=x_*e^{x_*}$. Hence

$$q_{\min}=\frac{D}{x_*}\,x_*e^{x_*}=D\,e^{x_*},\qquad \chi_{0,\max}=\frac{2C}{D}\,e^{-x_*}.$$

**Student:** What if $J$ is positive? The Bleaney-Bowers formula does not forbid it.

**Lecturer:** Then $D$ and $x$ are negative. Both terms in $3+(1-x)e^x$ are positive, $q$ rises at every temperature, and $\chi_0$ falls steadily. A ferromagnetic dimer has no maximum.

## Problem 4. The level crossing

**Lecturer:** Again $D>0$. Find the field at which the ground state changes, and the moment in the limit $T\to0$.

### Solution

**Student:** The $m_S=-1$ state comes down as $D-b$ relative to the singlet. It reaches the singlet at

$$g\mu_B B_c=D.$$

But two levels that approach each other usually repel. Why not here?

**Lecturer:** Repulsion needs a matrix element between them. The Hamiltonian commutes with both $\mathbf S^2$ and $S_z$, and the two states have different quantum numbers. The matrix element is zero, so the levels cross.

**Student:** Then the moment jumps from 0 to $g\mu_B$?

**Lecturer:** At $T\to0$, yes. For large $x$ and $y$ the magnetisation of Problem 2 becomes

$$\frac{M}{g\mu_B}\to\frac{e^{y}}{e^{x}+e^{y}}=\frac{1}{1+e^{(D-b)/kT}}.$$

This tends to 0 for $b<D$ and to 1 for $b>D$.

**Student:** And at $b=D$?

**Lecturer:** One half, since the two states are equally populated. If $b$ approaches $D$ while $T$ goes to zero, with $(D-b)/kT$ held fixed, the ratio can take any value between 0 and 1. We shall need that in a moment.

## Problem 5. Dimers that feel each other

**Lecturer:** Let each spin couple to $z$ spins on other dimers through $K\,\mathbf s_i\cdot\mathbf s_j$, where $K>0$ is antiferromagnetic. Treat this coupling in mean field: replace each outside spin by its thermal average. Assume that the average lies along $B$ and is the same for every spin. Find the corrected susceptibility $\chi$.

### Solution

**Student:** Let $m=M/g\mu_B$ be the reduced moment of a dimer. Then $\langle S_z\rangle=-m$, and each spin has $\langle s_z\rangle=-m/2$.

**Lecturer:** The outside spins therefore add $-(zKm/2)\,s_{iz}$ to the energy operator of each spin $i$. Both spins of the dimer feel the same effective field,

$$b_{\rm eff}=b-\tfrac12zKm.$$

The isolated-dimer result applies with $b$ replaced by $b_{\rm eff}$. For small fields $m=2b_{\rm eff}/q$, so

$$m=\frac2q\left(b-\tfrac12zKm\right)\quad\Rightarrow\quad m=\frac{2b}{q+zK}.$$

**Student:** And so

$$\boxed{\chi=\frac{2\mu_0g^2\mu_B^2}{kT\left(3+e^{D/kT}\right)+zK}}$$

I am suspicious of the factor in front of $zK$. A bond between two dimers belongs to both of them. Have we counted it twice?

**Lecturer:** Check it against an expansion that uses no mean field. Because the total $S_z$ of the lattice is conserved, the susceptibility per dimer is $C\langle S_z^2\rangle/(N_dkT)$ at zero field, where $N_d$ is the number of dimers. To first order in the exchange Hamiltonian $H_{\rm ex}$,

$$\langle S_z^2\rangle=\langle S_z^2\rangle_\infty-\frac{\langle S_z^2H_{\rm ex}\rangle_\infty}{kT},$$

where the subscript denotes the average over all states with equal weight. The average of $H_{\rm ex}$ itself is zero.

**Student:** The first term is $1/4$ per spin, so $N_d/2$. In the second, $S_z^2$ contains $2s_{iz}s_{jz}$ for each bond. The average of $s_{iz}^2s_{jz}^2$ is $1/16$, so a bond contributes one eighth of its coupling.

**Lecturer:** Each dimer owns one bond $D$. It also has $2z$ bond ends with coupling $K$, which make $z$ bonds. The expansion gives

$$\chi=\frac{C}{2kT}\left[1-\frac{D+zK}{4kT}+\dots\right].$$

**Student:** The mean-field denominator at high temperature is $4kT+D+zK$, plus terms that vanish as $1/T$. Expanding its inverse gives the same bracket. The factor stands.

Still, an antiferromagnetic $K$ opposes alignment just as $D$ does. It must push the maximum to a higher temperature.

**Lecturer:** Look at the inverse:

$$\frac1\chi=\frac1{\chi_0}+\frac{zK}{2C}.$$

The correction does not depend on temperature. Adding a constant to a function leaves its minimum where it was.

**Student:** So $T_{\max}$ still gives $D$ alone, and $K$ lowers the height:

$$\chi_{\max}=\frac{2C}{D\,e^{x_*}+zK}.$$

## Problem 6. A model of SrCu₂(BO₃)₂

**Lecturer:** Now put the result to work. We represent SrCu₂(BO₃)₂ by a model with a spin 1/2 on each copper ion and every copper paired into a dimer. The formula unit contains two copper atoms, so one mole of it holds one mole of dimers. The assumed parameters are $D/k=$ 80 K, $K/k=$ 50 K, $z=$ 4 and $g=$ 2. Find the maximum of the molar susceptibility, the effect of $K$ on it, and the fields between which the dimers become polarised at $T\to0$.

### Solution

**Student:** Are these the constants of the compound?

**Lecturer:** They are assumptions, and each number below belongs to the model. The premises are those of Problem 5: isotropic exchange, one $g$, and equal average moments along the field.

**Student:** The maximum is at $T_{\max}=D/(kx_*)=$ 49.9 K, with or without $K$. Multiplying by the Avogadro constant $N_A$ gives the molar values:

| $T$ (K) | $N_A\chi_0$, isolated (m³/mol) | $N_A\chi$, coupled (m³/mol) |
|---|---|---|
| 20 | 3.27 × 10⁻⁸ | 2.79 × 10⁻⁸ |
| 49.9 | 9.48 × 10⁻⁸ | 6.31 × 10⁻⁸ |
| 300 | 2.92 × 10⁻⁸ | 2.53 × 10⁻⁸ |

**Lecturer:** How strongly does the coupling act at the maximum?

**Student:** The ratio $\chi/\chi_0$ there is 0.665. In the other two rows it is 0.852 and 0.866. Why is the reduction strongest at the maximum, when the shift of $1/\chi$ is the same throughout?

**Lecturer:** Because the ratio is

$$\frac{\chi}{\chi_0}=\frac{1}{1+zK\chi_0/2C}.$$

It is smallest where $\chi_0$ is largest. A given shift weighs most against the smallest $1/\chi_0$.

**Student:** Could I run this backwards and extract both couplings from one curve?

**Lecturer:** Within the model, and with $g$ known, yes. The position gives $D=x_*kT_{\max}$. The height then gives

$$zK=\frac{2C}{\chi_{\max}}-D\,e^{x_*}.$$

You obtain the product $zK$; the formula for $\chi$ does not contain $z$ and $K$ separately.

**Student:** Now the field. The isolated dimer switches at $B_c=D/(g\mu_B)=$ 59.5 T. Does $K$ move that?

**Lecturer:** Use Problem 4 with $b_{\rm eff}$ in place of $b$. As long as $m=0$, the effective field equals the applied one. The singlet state is therefore consistent up to $b=D$, and the onset does not move. Full polarisation, $m=1$, requires $b_{\rm eff}=b-zK/2\ge D$.

**Student:** That leaves a gap between $b=D$ and $b=D+zK/2$, where neither 0 nor 1 is consistent.

**Lecturer:** There the intermediate values of Problem 4 come in. They require $b_{\rm eff}=D$ in the limit $T\to0$, and solving $b-zKm/2=D$ gives

$$m=\frac{2(b-D)}{zK},\qquad D\le b\le D+\tfrac12zK.$$

**Student:** So the jump becomes a ramp. It starts at 59.5 T and ends at 134 T. At 100 T, for instance, the reduced moment is $m=$ 0.543.

**Lecturer:** And the three results separate cleanly in this model. The gap $D$ fixes the temperature of the maximum and the onset field. The product $zK$ lowers the maximum and sets the width of the ramp, $zK/(2g\mu_B)$.